# Why a two-terminal ring does not show the dot's transmission phase: test program

```python
"""
Result under test: the linear conductance of a two-terminal ring is even in the
flux, so the phase of its first Aharonov-Bohm harmonic is 0 or pi and is not the
transmission phase theta of a dot in one arm. Grounded drains beside the dot can
release the phase; the same drains left floating cannot.

Symbols (energies in meV, lengths in nm):
  J        hopping of the lead chains, E = -2 J cos k, band centre E = 0
  VL, VR   coupling of the dot level eps to the left and right node
  W        hopping of the reference arm, left to right W exp(i phi)
  phi      2 pi flux / (h/e)
  T        transmission probability per spin, G = (e^2/h) T per spin
  harmonic A1 cos(phi) + B1 sin(phi), phase = arg(A1 + i B1)
"""
import numpy as np
from scipy import constants as sc

J, VL, VR, W = 5.0, 0.4, 0.3, 0.5
GAMMA = 2 * (VL**2 + VR**2) / J            # full width of the dot level
PHI = 2 * np.pi * np.arange(64) / 64
rng = np.random.default_rng(3)


def wave_match(E, eps, phi, w=W, vl=VL, vr=VR):
    """Transmission amplitude from the lattice Schroedinger equation."""
    phi = np.atleast_1d(np.asarray(phi, float))
    k = np.arccos(-E / (2 * J))
    node = E + J * np.exp(1j * k)
    hop = w * np.exp(1j * phi)
    M = np.zeros((phi.size, 3, 3), complex)   # unknowns: r, t, dot amplitude
    M[:, 0, 0] = node
    M[:, 0, 1] = -hop.conj()
    M[:, 0, 2] = -vl
    M[:, 1, 0] = -hop
    M[:, 1, 1] = node
    M[:, 1, 2] = -vr
    M[:, 2, 0] = -vl
    M[:, 2, 1] = -vr
    M[:, 2, 2] = E - eps
    rhs = np.zeros((phi.size, 3, 1), complex)
    rhs[:, 0, 0] = -E - J * np.exp(-1j * k)
    rhs[:, 1, 0] = hop
    rhs[:, 2, 0] = vl
    return np.linalg.solve(M, rhs)[:, 1, 0]


def harmonic(values, n=1):
    return 2 * np.mean(values * np.exp(1j * n * PHI))


def odd_part(values):
    return np.max(np.abs(values - values[(-np.arange(64)) % 64])) / 2


def folded_degrees(z):
    return abs(np.degrees(np.angle(z)))


# ---- general theorem on a random ring with several channels per lead ----
N = 7
onsite = rng.normal(size=N)
hops = rng.uniform(0.5, 1.5, N)
K = rng.normal(size=(N, 6)) * 0.7          # channels: 2 left, 3 right, 1 extra


def random_ring_S(phi, couplings):
    H = np.diag(onsite).astype(complex)
    for i in range(N):
        j = (i + 1) % N
        phase = np.exp(1j * phi) if i == N - 1 else 1.0
        H[j, i] += hops[i] * phase
        H[i, j] += hops[i] * np.conj(phase)
    G = np.linalg.inv(0.3 * np.eye(N) - H + 0.5j * couplings @ couplings.T)
    return np.eye(couplings.shape[1]) - 1j * couplings.T @ G @ couplings


S_plus, S_minus = random_ring_S(0.9, K[:, :5]), random_ring_S(-0.9, K[:, :5])
assert np.allclose(S_plus.conj().T @ S_plus, np.eye(5), atol=1e-11)
assert np.allclose(S_plus.T, S_minus, atol=1e-11)
two_term = [np.sum(abs(random_ring_S(p, K[:, :5])[2:5, :2])**2) for p in PHI]
three_term = [np.sum(abs(random_ring_S(p, K)[2:5, :2])**2) for p in PHI]
odd_two, odd_three = odd_part(np.array(two_term)), odd_part(np.array(three_term))
assert np.ptp(two_term) > 1e-3
assert odd_two < 1e-11 and odd_three > 1e-4

# ---- closed formula for the ring amplitude against wave matching ----
for _ in range(40):
    E, eps = rng.uniform(-4, 4), rng.uniform(-4, 4)
    phi, w = rng.uniform(0, 6), rng.uniform(0.1, 7)
    v = np.sqrt(4 * J**2 - E**2)
    s = E / 2 + 0.5j * v
    b, A = VL * VR / (E - eps), (VL**2 + VR**2) / (E - eps)
    den = s**2 - s * A - w**2 - 2 * w * b * np.cos(phi)
    t_formula = 1j * v * (b + w * np.exp(1j * phi)) / den
    assert abs(t_formula - wave_match(E, eps, phi, w)[0]) < 1e-9


# ---- transmission phase of the dot alone, relative to a weak direct link ----
def dot_phase(eps):
    t_dot = wave_match(0, eps, 0, 0.0)[0]
    t_link = wave_match(0, 1.0, 0, 1e-3, 0, 0)[0]
    return np.angle(t_dot / t_link)


levels = np.array([0.20, 0.10, 0.05, 0.02, -0.02, -0.05, -0.10, -0.20])
for eps in levels:
    assert abs(dot_phase(eps) + np.arctan2(GAMMA / 2, -eps)) < 1e-6

# ---- first-order terms in W: where the sine term goes ----
eps0 = -GAMMA / 2
b0, v0, s0 = VL * VR / (-eps0), 2 * J, 1j * J
G = np.linalg.inv(np.array([[s0 + VL**2 / eps0, -b0],
                            [-b0, s0 + VR**2 / eps0]]))
t_dot = wave_match(0, eps0, 0, 0.0)[0]
step = 1e-4
slope = (wave_match(0, eps0, PHI, step) - wave_match(0, eps0, PHI, -step)) / (2 * step)
direct = np.mean(slope * np.exp(-1j * PHI))
loop = np.mean(slope * np.exp(1j * PHI))
assert abs(direct - 1j * v0 * G[0, 0] * G[1, 1]) < 1e-6
assert abs(loop - 1j * v0 * G[1, 0]**2) < 1e-6
bare = 1j * v0 / s0**2
sin_bare = -2 * W * np.imag(np.conj(t_dot) * bare)
sin_dress = -2 * W * np.imag(np.conj(t_dot) * (direct - bare))
sin_loop = 2 * W * np.imag(np.conj(t_dot) * loop)
sin_sum = sin_bare + sin_dress + sin_loop
assert abs(sin_bare) > 0.05 and abs(sin_sum) < 1e-6


# ---- cosine coefficient for a weak reference arm ----
def weak_A1(eps, w):
    b, A = -VL * VR / eps, -(VL**2 + VR**2) / eps
    T_dot = 4 * b**2 / (J**2 + A**2)
    return 8 * w * b / (J**2 + A**2) * (1 - T_dot / 2)


for eps in levels:
    exact = harmonic(abs(wave_match(0, eps, PHI, 0.01))**2).real
    assert abs(exact / weak_A1(eps, 0.01) - 1) < 1e-4
T_example = abs(wave_match(0, eps0, PHI))**2
A1_example = harmonic(T_example).real
T_res = abs(wave_match(0, 0.0, PHI))**2
A1_res, A2_res = harmonic(T_res).real, harmonic(T_res, 2).real
assert abs(A1_res) < 1e-10 and abs(A2_res) > 1e-3


# ---- sign changes of A1 along a sweep of the level ----
def sign_changes(w, vl, vr):
    grid = np.linspace(-0.5, 0.5, 400)
    a = np.array([harmonic(abs(wave_match(0, e, PHI, w, vl, vr))**2).real
                  for e in grid])
    i = np.where(a[1:] * a[:-1] < 0)[0]
    return (grid[i] + grid[i + 1]) / 2


W_strong, VL_asym, VR_asym = 6.0, 0.48, 0.14
jumps_weak = sign_changes(W, VL, VR)
jumps_strong = sign_changes(W_strong, VL_asym, VR_asym)
assert len(jumps_weak) == 1 and len(jumps_strong) == 3
T_ref_weak = abs(wave_match(0, 1.0, 0, W, 0, 0)[0])**2
T_ref_strong = abs(wave_match(0, 1.0, 0, W_strong, 0, 0)[0])**2


# ---- rings with drains, at the band centre ----
def network(H, broadening):
    G = np.linalg.inv(-H + 0.5j * np.diag(broadening))
    return G, np.outer(broadening, broadening) * abs(G)**2


def small_ring(phi, eps, w=W):
    H = np.zeros((3, 3), complex)          # left node, right node, dot
    H[1, 0], H[0, 1] = w * np.exp(1j * phi), w * np.exp(-1j * phi)
    H[0, 2] = H[2, 0] = VL
    H[1, 2] = H[2, 1] = VR
    H[2, 2] = eps
    return H


node_drain, dot_drain = 2.0, 0.02          # imaginary self-energies
T_node = np.array([(2 * J)**2 * abs(network(small_ring(p, eps0),
                   np.array([2 * (J + node_drain)] * 2 + [0.0]))[0][1, 0])**2
                   for p in PHI])
assert odd_part(T_node) < 1e-12 and np.ptp(T_node) > 1e-3
leaky = np.array([2 * J, 2 * J, 2 * dot_drain])
T_leak = np.array([network(small_ring(p, eps0), leaky)[1][1, 0] for p in PHI])
phase_leak = np.degrees(np.angle(harmonic(T_leak)))
G_leak = network(small_ring(0, eps0, 0.0), leaky)[0][1, 0]
theta_leak = np.degrees(np.angle(G_leak / (1 / (1j * J))**2))
assert abs(phase_leak - theta_leak) > 20

p_arm, eta = 1.0, J                        # node-to-arm hopping, drain strength
broad = np.array([2 * J, 2 * J, 0.0, 2 * eta, 2 * eta])


def drained_ring(eps):
    """Transmission with grounded drains, and conductance with floating ones."""
    grounded, floating = [], []
    for phi in PHI:
        H = np.zeros((5, 5), complex)      # left, right, dot, two drained sites
        H[1, 0], H[0, 1] = W * np.exp(1j * phi), W * np.exp(-1j * phi)
        for i, j, c in ((0, 3, p_arm), (3, 2, VL), (2, 4, VR), (4, 1, p_arm)):
            H[i, j] = H[j, i] = c
        H[2, 2] = eps
        T = network(H, broad)[1][np.ix_([0, 1, 3, 4], [0, 1, 3, 4])]
        np.fill_diagonal(T, 0)
        C = np.diag(T.sum(axis=0)) - T     # currents = C @ voltages
        probes = np.linalg.solve(C[2:, 2:], -C[2:, 0])
        grounded.append(T[1, 0])
        floating.append(-(C[1, 0] + C[1, 2:] @ probes))
    return np.array(grounded), np.array(floating)


rows, worst_open, odd_ground, odd_float, odd_closed = [], 0, 0, 0, 0
for eps in levels:
    theta = dot_phase(eps)
    closed = abs(wave_match(0, eps, PHI))**2
    ground, floating = drained_ring(eps)
    h_open = -harmonic(ground)             # constant pi of the two added sites
    worst_open = max(worst_open, abs(np.degrees(np.angle(h_open * np.exp(-1j * theta)))))
    odd_closed = max(odd_closed, odd_part(closed))
    odd_ground = max(odd_ground, odd_part(ground))
    odd_float = max(odd_float, odd_part(floating))
    rows.append((eps, np.degrees(theta), folded_degrees(harmonic(closed)),
                 harmonic(closed).real, np.degrees(np.angle(h_open)),
                 folded_degrees(harmonic(floating))))
assert odd_closed < 1e-11 and odd_float < 1e-11 and odd_ground > 1e-4
assert worst_open < 1.5

# ---- temperature and the effects left out, GaAs-like rough values ----
meV = 1e-3 * sc.e
temperature, R_ring, R_dot = 0.1, 500.0, 60.0
m_eff, g_factor, eps_r = 0.067, 0.44, 12.9
kT = sc.k * temperature / meV
x, wx = np.polynomial.legendre.leggauss(80)
x, wx = 20 * x, 20 * wx
T_warm = sum(c / (4 * np.cosh(y / 2)**2) * abs(wave_match(y * kT, eps0, PHI))**2
             for y, c in zip(x, wx))
assert odd_part(T_warm) < 1e-11
A1_warm = harmonic(T_warm).real
h2_over_m = sc.hbar**2 / (m_eff * sc.m_e) / meV * 1e18
hbar_v = np.sqrt(2 * (2 * J) * h2_over_m)
arm_phase = kT * np.pi * R_ring / hbar_v
B_period = sc.h / sc.e / (np.pi * (R_ring * 1e-9)**2)
zeeman = g_factor * sc.physical_constants['Bohr magneton'][0] * B_period / meV
spacing = 2 * np.pi * h2_over_m / (np.pi * R_dot**2)
charging = sc.e**2 / (8 * eps_r * sc.epsilon_0 * R_dot * 1e-9) / meV
corr_shift = GAMMA / 2 / np.pi * np.log(charging / (GAMMA / 2))

print(f"J, VL, VR, W = {J}, {VL}, {VR}, {W} meV")
print(f"dot level full width = {GAMMA:.3f} meV")
print(f"reference arm alone, T = {T_ref_weak:.4f}")
print(f"random ring, odd part of T: two terminals {odd_two:.1e}")
print(f"random ring, odd part of T: third grounded {odd_three:.1e}")
print("Level is measured from the Fermi energy; phases in degrees")
print("level/meV  theta  closed  A1closed  drained+180  floating")
for r in rows:
    print(f"{r[0]:7.2f} {r[1]:8.1f} {r[2]:7.1f} {r[3]:9.5f} {r[4]:9.1f} {r[5]:9.1f}")
print(f"largest |drained+180 - theta| = {worst_open:.2f} degrees")
print(f"largest odd part of T, closed ring = {odd_closed:.1e}")
print(f"largest odd part of T, grounded drains = {odd_ground:.1e}")
print(f"largest odd part of G/(e2/h), floating = {odd_float:.1e}")
print(f"drained ring: arm hopping {p_arm} meV, drain {eta} meV")
print(f"Sine terms, first order in W, level at {eps0:.3f} meV:")
print(f"  two-path term     {sin_bare:+.5f}")
print(f"  node dressing     {sin_dress:+.5f}")
print(f"  backward loop     {sin_loop:+.5f}")
print(f"  |sum| below 1e-6: {abs(sin_sum) < 1e-6}")
print(f"A1 at that level: exact {A1_example:.5f}")
print(f"A1 at that level: weak-W formula {weak_A1(eps0, W):.5f}")
print(f"A1 at that level: at {temperature} K {A1_warm:.5f}")
print(f"at resonance: mean T {T_res.mean():.4f}, |A1| {abs(A1_res):.1e}")
print(f"at resonance: second harmonic A2 {A2_res:.5f}")
print(f"sign changes of A1, W = {W} meV: {len(jumps_weak)}")
print(f"strong arm: W {W_strong}, VL {VL_asym}, VR {VR_asym} meV")
print(f"strong arm alone, T = {T_ref_strong:.4f}")
print("strong arm, A1 changes sign at levels (meV, grid 0.0025):")
print("  " + ", ".join(f"{abs(j) if abs(j) < 1e-9 else j:.3f}" for j in jumps_strong))
print(f"node drains {node_drain} meV: odd part {odd_part(T_node):.1e}")
print(f"dot drain {dot_drain} meV: AB phase {phase_leak:.1f} degrees")
print(f"dot drain {dot_drain} meV: dot phase {theta_leak:.1f} degrees")
print(f"ring radius {R_ring:.0f} nm, dot radius {R_dot:.0f} nm")
print(f"mass {m_eff} m_e, g {g_factor}, permittivity {eps_r}")
print(f"field period = {B_period * 1e3:.2f} mT")
print(f"kT = {kT:.4f} meV, 3.5 kT = {3.5 * kT:.4f} meV")
print(f"thermal phase spread in one arm = {arm_phase:.3f} rad")
print(f"Zeeman splitting per field period = {zeeman:.1e} meV")
print(f"flux through dot / flux through ring = {(R_dot / R_ring)**2:.4f}")
print(f"dot level spacing = {spacing:.2f} meV")
print(f"charging energy, unscreened disc = {charging:.2f} meV")
print(f"correlation shift of level, estimate = {corr_shift:.3f} meV")
print("all good")
```

Printed output:

```
J, VL, VR, W = 5.0, 0.4, 0.3, 0.5 meV
dot level full width = 0.100 meV
reference arm alone, T = 0.0392
random ring, odd part of T: two terminals 4.4e-16
random ring, odd part of T: third grounded 8.5e-03
Level is measured from the Fermi energy; phases in degrees
level/meV  theta  closed  A1closed  drained+180  floating
   0.20   -166.0   180.0  -0.08473    -165.7       0.0
   0.10   -153.4   180.0  -0.13535    -153.0       0.0
   0.05   -135.0   180.0  -0.14505    -134.4       0.0
   0.02   -111.8   180.0  -0.07895    -111.4       0.0
  -0.02    -68.2     0.0   0.07895     -68.6     180.0
  -0.05    -45.0     0.0   0.14505     -45.6     180.0
  -0.10    -26.6     0.0   0.13535     -27.0     180.0
  -0.20    -14.0     0.0   0.08473     -14.3     180.0
largest |drained+180 - theta| = 0.56 degrees
largest odd part of T, closed ring = 5.0e-16
largest odd part of T, grounded drains = 1.2e-02
largest odd part of G/(e2/h), floating = 5.6e-17
drained ring: arm hopping 1.0 meV, drain 5.0 meV
Sine terms, first order in W, level at -0.050 meV:
  two-path term     -0.19200
  node dressing     +0.16988
  backward loop     +0.02212
  |sum| below 1e-6: True
A1 at that level: exact 0.14505
A1 at that level: weak-W formula 0.14776
A1 at that level: at 0.1 K 0.13647
at resonance: mean T 0.9174, |A1| 7.3e-17
at resonance: second harmonic A2 -0.00421
sign changes of A1, W = 0.5 meV: 1
strong arm: W 6.0, VL 0.48, VR 0.14 meV
strong arm alone, T = 0.9675
strong arm, A1 changes sign at levels (meV, grid 0.0025):
  -0.048, 0.000, 0.048
node drains 2.0 meV: odd part 6.9e-17
dot drain 0.02 meV: AB phase -25.5 degrees
dot drain 0.02 meV: dot phase -54.5 degrees
ring radius 500 nm, dot radius 60 nm
mass 0.067 m_e, g 0.44, permittivity 12.9
field period = 5.27 mT
kT = 0.0086 meV, 3.5 kT = 0.0302 meV
thermal phase spread in one arm = 0.090 rad
Zeeman splitting per field period = 1.3e-04 meV
flux through dot / flux through ring = 0.0144
dot level spacing = 0.63 meV
charging energy, unscreened disc = 2.92 meV
correlation shift of level, estimate = 0.065 meV
all good
```
